# Why a Negative-U Defect Can Emit Two Electrons in One Transient

## 1. What dimensions fix

Consider a defect that can hold two, one or no extra electrons. It starts with two, and heat releases them one at a time. Let $e_2$ be the rate of the first departure, from two electrons to one, and $e_1$ the rate of the second, from one to none. The mean number $m$ of electrons still held at time $t$ is dimensionless. If these two rates are the only ones that matter, then

$$m(t)=f\!\left(e_2t,\;e_1/e_2\right),\qquad f(0,\cdot)=2 .$$

Let $e_1/e_2\to\infty$ at fixed $e_2t$. The one-electron state then has no duration, so a defect holds either two electrons or none. The first departure has a constant rate, hence the probability that it has not yet happened is $e^{-e_2t}$, and

$$m(t)\to 2e^{-e_2t}. \tag{1}$$

This is one exponential of double amplitude, made of two separate events. What remains is to find why $e_1$ should exceed $e_2$, and by how much.

## 2. First contribution: the inverted levels

Let $j=0,1,2$ count the electrons, for charges $0$, $-$ and $2-$. Energies are measured with free electrons at the conduction band edge $E_c$. A minimal model has one lattice coordinate $Q$:

$$E_j(Q)=-ja+\tfrac12U_0\,j(j-1)+\tfrac12kQ^2-jFQ .$$

Here $a$ is the binding without relaxation, $U_0>0$ the repulsion between the two electrons, $k$ a stiffness and $F$ the force of each electron on the lattice. Setting $dE_j/dQ=0$ gives $Q_j=jF/k$, and inserting this gives

$$E_j=-ja+\tfrac12U_0\,j(j-1)-\frac{j^2F^2}{2k}.$$

Repulsion counts pairs, but relaxation grows as $j^2$. The depth of a charge-transition level is the energy needed to remove the last electron to $E_c$:

$$B_1=E_0-E_1=a+\frac{F^2}{2k},\qquad
B_2=E_1-E_2=a-U_0+\frac{3F^2}{2k}.$$

$B_1$ belongs to $(0/-)$ and $B_2$ to $(-/2-)$. Their difference is the effective repulsion,

$$U=B_1-B_2=U_0-\frac{F^2}{k}. \tag{2}$$

If $F^2/k>U_0$, then $U<0$ and the second electron is bound more deeply than the first. With $a=0.05$ eV, $U_0=0.60$ eV and $F^2/k=0.80$ eV,

$$B_1=0.05+0.40=0.45\ \text{eV},\qquad B_2=0.05-0.60+1.20=0.65\ \text{eV},$$

so $U=-0.20$ eV. A level depth is not a fixed property of one electron. When the first electron leaves, the lattice relaxes back and the electron left behind sits at a depth of 0.45 eV instead of 0.65 eV.

**Equilibrium.** At chemical potential $\mu$, measured from $E_c$, the weights are $w_j=g_j\exp[-(E_j-j\mu)/k_BT]$, with degeneracies $g_j=1,2,1$ for the spin of a single orbital. Since $E_0+E_2-2E_1=U$, the chemical potential cancels in

$$\frac{w_1}{\sqrt{w_0w_2}}=\frac{g_1}{\sqrt{g_0g_2}}\,e^{U/2k_BT}.$$

With $w_0+w_2\ge2\sqrt{w_0w_2}$, the share of one-electron defects obeys

$$\frac{w_1}{w_0+w_1+w_2}\le\frac{g_1}{g_1+2\sqrt{g_0g_2}\,e^{-U/2k_BT}} .$$

Equality holds at $w_0=w_2$, which for $g_0=g_2$ means $\mu=-(B_1+B_2)/2$. At 304.7 K the maximum is 2.2 %. In equilibrium the defect thus switches between empty and doubly filled at the mean depth, 0.55 eV. This says nothing yet about speed.

## 3. Second contribution: the rates

Let $n$ be the free-electron density, $v$ the root-mean-square thermal speed and $\sigma_j$ the cross section for capturing the $j$th electron. In equilibrium each step balances its reverse:

$$\sigma_jvn\,N_{j-1}=e_jN_j,\qquad
\frac{N_j}{N_{j-1}}=\frac{g_j}{g_{j-1}}\,e^{(\mu+B_j)/k_BT}.$$

For a nondegenerate band $n=N_ce^{\mu/k_BT}$, where $N_c$ is the effective density of states. The chemical potential cancels:

$$e_j=\sigma_jvN_c\,\frac{g_{j-1}}{g_j}\,e^{-B_j/k_BT}. \tag{3}$$

Emission depends on the defect and the temperature, so (3) is kept in the depletion layer, where $n$ is negligible. The field there is neglected until Section 7. Dividing the two rates,

$$\frac{e_1}{e_2}=\frac{\sigma_1}{\sigma_2}\,\frac{g_0g_2}{g_1^2}\,e^{-U/k_BT}. \tag{4}$$

Take $\sigma_1=3\times10^{-15}$ cm² and $\sigma_2=1\times10^{-15}$ cm². At 304.7 K, $k_BT=0.02626$ eV, $N_c=1.877\times10^{19}$ cm⁻³ and $v=1.920\times10^{7}$ cm/s. Then

$$e_2=10^{-15}(1.920\times10^7)(1.877\times10^{19})(2)\,e^{-0.65/0.02626}=12.8\ \text{s}^{-1},$$

and in the same way, with spin factor $1/2$, $e_1=1.95\times10^4$ s⁻¹. The contributions to the ratio are best weighed as logarithms:

- cross sections: $\ln3=+1.10$;
- spin: $\ln\frac14=-1.39$;
- level inversion: $0.20/0.02626=+7.62$.

The sum is 7.33, or $e_1/e_2\approx1520$. Inversion dominates here, while the other two nearly cancel. For a ratio of at least 10 at this temperature and with these cross sections, (4) requires

$$|U|\ge k_BT\ln\!\left(10\cdot\tfrac13\cdot4\right)=0.068\ \text{eV}.$$

A barely negative $U$ is therefore not enough.

Could both electrons leave in one event? That would need the energy $B_1+B_2$ instead of $B_2$. With equal prefactors, which is an assumption, such an event is rarer than the first single departure by $e^{-B_1/k_BT}\approx4\times10^{-8}$. Within this estimate, the pair in the transient is a rapid sequence.

## 4. The sequence solved

Let $N_j$ now be the fraction of defects with $j$ electrons, starting from $N_2=1$. Without recapture,

$$\dot N_2=-e_2N_2,\qquad \dot N_1=e_2N_2-e_1N_1 .$$

The first equation gives $N_2=e^{-e_2t}$. Multiplying the second by $e^{e_1t}$ turns it into $\frac{d}{dt}(N_1e^{e_1t})=e_2e^{(e_1-e_2)t}$. Integrating from $N_1(0)=0$,

$$N_1=\frac{e_2}{e_1-e_2}\left(e^{-e_2t}-e^{-e_1t}\right),\qquad
m=2N_2+N_1=2e^{-e_2t}+N_1. \tag{5}$$

The error of law (1) is thus the one-electron population itself. It peaks where $\dot N_1=0$, at $t^*=\ln R/(e_1-e_2)$ with $R=e_1/e_2$. There $N_1=N_2/R$, so

$$N_1^{\max}=R^{-1}e^{-e_2t^*}=R^{-1}R^{-1/(R-1)}=R^{-R/(R-1)} .$$

For the example this is $6.5\times10^{-4}$ electrons per defect, reached after 0.38 ms. The mean waits are $1/e_2=78$ ms and $1/e_1=0.051$ ms: a long wait for the first electron, then almost none for the second.

The emitted current per defect shows the same sequence:

$$\frac{e_2N_2+e_1N_1}{e_2N_2}=1+\frac{e_1}{e_1-e_2}\left[1-e^{-(e_1-e_2)t}\right].$$

It starts at 1, because at first only one electron can leave. After a lag of order $1/e_1$ it approaches $2+1/(R-1)$, which is 2.0007 here.

**The opposite limit.** If $e_2\gg e_1$, (5) becomes $m\approx e^{-e_2t}+e^{-e_1t}$: two separate transients of single amplitude.

**A case between.** If $e_2=2e_1$, the prefactor in (5) is $-2$, and

$$m=2e^{-2e_1t}-2\left(e^{-2e_1t}-e^{-e_1t}\right)=2e^{-e_1t}.$$

This is again one exponential of amplitude two, now without inversion. It describes two independent electrons: either may leave first, which doubles the first rate. A single transient of double amplitude is therefore not proof of negative $U$.

## 5. What a temperature scan shows

Deep-level transient spectroscopy samples the transient at two times and plots $S=m(t_1)-m(t_2)$ against temperature. For one exponential $e^{-et}$, the condition $dS/de=0$ reads $t_1e^{-et_1}=t_2e^{-et_2}$, so the peak lies where

$$e=\frac{\ln(t_2/t_1)}{t_2-t_1}=\frac{\ln10}{0.180\ \text{s}}=12.8\ \text{s}^{-1}$$

for $t_1=20$ ms and $t_2=200$ ms. One electron then gives the height $10^{-1/9}-10^{-10/9}=0.697$, used below as the unit.

The scans were computed from the full rate equations between 120 and 440 K, starting from two electrons:

- **Inverted levels:** one peak at 304.7 K, of height 2.00.
- **Ordinary order**, with the two depths exchanged and cross sections and spin factors held fixed: peaks at 216.9 K and 308.0 K, each of height 1.00.
- **Inverted levels with a blocked first capture:** peaks at 304.9 K and 373.3 K, each of height 1.01.

The third case shows why inversion alone does not decide. Suppose that capture into the neutral defect must cross a barrier of 0.35 eV. Detailed balance then slows emission from the one-electron state by the same factor $e^{-0.35/k_BT}$. Near 305 K this turns $e_1/e_2$ into about $0.75\,e^{(0.20-0.35)/0.02626}\approx0.0025$. The levels are still inverted, but the second electron now waits longer than the first. Starting from two electrons then needs a long filling pulse: at $n=10^{15}$ cm⁻³ and 305 K, the first capture alone takes about 11 ms on average.

**The energy that is measured.** Since $N_c\propto T^{3/2}$ and $v\propto T^{1/2}$, (3) gives

$$\ln\frac{e_2}{T^2}=\text{const}-\frac{B_2}{k_BT}.$$

Peak positions for five pairs of sampling times, with $t_1$ from 5 to 100 ms and $t_2=10t_1$, give a slope of $-0.650$ eV against $1/k_BT$. Its magnitude is the depth of $(-/2-)$, the slow step, and not the mean depth of 0.55 eV at which equilibrium occupation switches. The shallower level leaves no peak of its own.

## 6. Bringing out the hidden level

The hidden step appears if the defect is prepared with one electron. During a filling pulse the capture rates are $k_j=\sigma_jvn$. Starting from empty defects and neglecting emission, the fractions follow a sequence like that of Section 4, with $k_1$ first and $k_2$ second. $N_1$ is largest at $t=\ln(k_1/k_2)/(k_1-k_2)$. With $r=k_2/k_1$, this time gives $N_0=e^{-k_1t}=r^{1/(1-r)}$. The condition $\dot N_1=0$ means $k_1N_0=k_2N_1$, so

$$N_1=\frac{N_0}{r}=r^{r/(1-r)}=\left(\tfrac13\right)^{1/2}=0.577 .$$

For $n=10^{15}$ cm⁻³ at 219.3 K the best pulse lasts 34 ns. It leaves 19 % of the defects empty, 58 % with one electron and 23 % with two. If the defects are emptied before every pulse, the signal at 219.3 K has height 0.577, from $(0/-)$ alone. The emptying is essential. By (3), a defect with two electrons waits about 2300 s at this temperature, so under rapidly repeated pulses nearly all defects would collect in that state and the signal would fade. Warming the diode under reverse bias and cooling it again under the same bias resets them.

From the same empty start, a pulse 1000 times longer, 34 µs, fills the defects with two electrons and reduces the signal at that temperature to $1.9\times10^{-4}$. This holds for uniform $n$; in a diode the thin electron tail at the depletion edge fills defects more slowly and leaves a larger remainder. (The output line "Long pulse length" repeats the short length in microseconds; the long pulse used is the one stated here.) In this model, with the defects emptied before each pulse, a longer pulse nearly removes the low-temperature signal. That behaviour distinguishes the inverted defect from the independent electrons of Section 4, whose two electrons share one emission energy. It does not by itself prove $U<0$. Take $B_1=0.45$ eV and $B_2=0.40$ eV, so $U=+0.05$ eV, with a barrier of 0.25 eV against the second capture. Then $e_1$ and $e_2$ are unchanged: the scan shows the same single peak of height 2.00 at 304.7 K and the same slope of $-0.650$ eV. The low-temperature signal again appears after a short pulse and vanishes after a long one. Only the filling time differs: the signal survives a 34 µs pulse and is gone after a pulse of 1 s. The sign of $U$ follows only once the capture barriers have been measured and subtracted.

## 7. From electrons to capacitance, and what is neglected

Let a Schottky diode have donor density $N_d$ and trap density $N_t\ll N_d$. The traps whose filling changes lie between depths $x_a$ and $x_b$, and each holds $m$ electrons. Integrating Poisson's equation twice, with zero field at the depletion edge $W$, gives

$$V=\frac q\varepsilon\left[\frac{N_dW^2}{2}-\frac{mN_t(x_b^2-x_a^2)}{2}\right],$$

where $V$ is the built-in plus the reverse voltage. Traps deeper than $x_b$ stay filled; their constant charge alters the capacitance step only at second order in $N_t/N_d$ and is left out. At fixed $V$, with $W_0$ the width for $m=0$,

$$W^2=W_0^2+m\frac{N_t}{N_d}(x_b^2-x_a^2).$$

Since $C\propto1/W$, to first order in $N_t/N_d$

$$\frac{\Delta C}{C}=-\frac{mN_t}{2N_d}\,\frac{x_b^2-x_a^2}{W_0^2}. \tag{6}$$

The capacitance counts electrons, not defects.

Take $N_d=10^{15}$ cm⁻³, $N_t=10^{13}$ cm⁻³, relative permittivity 10 and $V=1.5+10.0$ V, with a filling pulse to zero bias that is long enough for the traps to reach equilibrium. Then $W_0=3.57$ µm. Near the depletion edge the traps stay filled up to the point where the mean level crosses the Fermi level. The bulk Fermi level lies 0.258 eV below $E_c$, so the bands must bend by $0.55-0.258=0.292$ eV. This takes $\lambda=\sqrt{2\varepsilon(0.292\ \text{eV})/(q^2N_d)}=0.57$ µm. Hence $x_b=W_0-\lambda=3.00$ µm, and $x_a=W_0\sqrt{1.5/11.5}-\lambda=0.72$ µm. The weight in (6) is 0.666, and the initial step is

$$\frac{\Delta C}{C}=-\frac{2\times10^{13}}{2\times10^{15}}(0.666)=-0.67\ \%.$$

Solving the voltage condition for $W$ without linearizing gives $-0.66$ %; the difference is of the same order as the effect of the charge left out beyond $x_b$. The abrupt depletion edge is itself approximate at a bending of only $11\,k_BT$. Keeping the free-electron tail in Poisson's equation moves $x_a$ and $x_b$ outward by about 0.02 µm, raises the weight to about 0.68 and gives a step of about $-0.68$ %. Setting the weight to 1 and ignoring the double charge, one would infer $2(0.0067)N_d=1.3\times10^{13}$ traps per cm³. Correcting the weight alone gives $2\times10^{13}$, the density of electrons; halving it gives the density of defects.

**Lattice barriers.** The model of Section 2 implies capture barriers of its own. Write $y=Q-Q_{j-1}$ and $E_r=F^2/2k$. The curves for $j-1$ and $j$ electrons cross where

$$\tfrac12ky^2=-B_j+\tfrac12k\left(y-F/k\right)^2\;\Rightarrow\; y=\frac{E_r-B_j}{F},$$

so the barrier is $\frac12ky^2=(B_j-E_r)^2/4E_r$. With $E_r=0.40$ eV this is 0.002 eV for the first capture and 0.039 eV for the second. Including both, with cross-section prefactors held fixed, moves the main peak to 321.6 K, up by 17 K. It also raises the apparent energy to about 0.69 eV. The rate ratio there is about 4000, so the single transient survives. The barriers also change the pulse experiment of Section 6: at 219.3 K they lower $r=k_2/k_1$ from 1/3 to about 0.046, so the best pulse lengthens to about 72 ns and leaves 86 % of the defects with one electron. These barriers are classical; tunnelling of the lattice between the two curves weakens their effect.

**Field.** The largest field is 0.065 MV/cm. An electron raised to an energy $E$ below the band edge can tunnel through a triangular barrier. The exponent is

$$\frac2\hbar\int_0^{E/q\mathcal E}\!\sqrt{2m^*(E-q\mathcal Ex)}\,dx=\frac{4\sqrt{2m^*}\,E^{3/2}}{3\hbar q\mathcal E},$$

where $\mathcal E$ is the field and $m^*$ the mass along it. Weighting with the thermal gain $e^{E/k_BT}$ and integrating over $E/k_BT$ gives the tunnelling rate in units of the zero-field rate. Added to the zero-field rate itself, it multiplies the total by about 1.7 at the largest field and 1.4 at half of it. These figures overstate the effect. The tunnelling prefactor was set to one, yet two thirds of the integral comes from energies where the exponent is below 1 and the formula does not apply. The sum also ignores that the field removes states just above the band edge while adding them below. Counting both, the thermal density of band states at one point in a uniform field is the zero-field value times $\exp[\hbar^2q^2\mathcal E^2/24m^*(k_BT)^3]$. For a short-range centre with energy-independent coupling to the band, and with lattice motion left out, this is the gain in rate: 1.02 at the largest field and 1.006 at half of it. By (3), $d\ln e_2/dT=(B_2+2k_BT)/k_BT^2\approx0.088$ K⁻¹, so a factor of 1.7 would lower the peak by about 6 K, and a factor of 1.02 lowers it by about 0.25 K. Each shift is an upper bound within its own estimate, because the largest field lies at the contact, while the counted traps begin at $x_a$. For this triangular barrier the factor at 304.7 K is the same for both levels to within 0.1 %, so the ratio $e_1/e_2$ is hardly changed. The barrier leaves out the repulsion between the first departing electron and the defect, which is still negative; this makes the two factors differ, by an amount not estimated here.

**Smaller effects.** Band degeneracy changes $n$ by $2\times10^{-5}$ of its value. For donors 0.10 eV deep, 0.5 % are neutral at the main peak and 3 % at the low one. Using one isotropic mass would change $v$ by 2 %.

**The real case.** The parameters lie in the rough regime of the carbon vacancy in n-type 4H-SiC, a double acceptor whose main signal lies near room temperature with a depth of roughly 0.6 to 0.7 eV. The masses (0.58, 0.31 and 0.33 electron masses, three valleys) are rough values for that crystal. The trap density is high for good as-grown layers. The real vacancy occupies two inequivalent lattice sites with somewhat different levels, so its signal can contain two close components where the model has one. Real diodes also break the assumptions of zero field and constant cross section. In the rough estimates above, the field moves the peak down by about 0.25 K for a short-range centre (the 6 K of the unit-prefactor formula is an overestimate) and the lattice barriers move it up by up to about 17 K. The first figure belongs to the triangular barrier; repulsion and the finite size of the defect can change it. Temperature-dependent level depths are not included, nor is the repulsion that a negative defect exerts on a second electron. This repulsion makes $\sigma_2$ smaller and dependent on temperature, so it can also shift the peak and the apparent energy. By (4), a smaller $\sigma_2$ at fixed $\sigma_1$ raises $e_1/e_2$. None of the effects sized here threatens the double emission for these parameters; a large barrier against the first capture would.

## Computed results

```
Site depth a; repulsion U0: 0.05; 0.60 eV
Lattice gain F^2/k: 0.80 eV
Depths B1; B2: 0.450; 0.650 eV
U; mean depth: -0.200; 0.550 eV
Cross sections 1; 2: 3.0e-15; 1.0e-15 cm2
Masses / electron mass: [0.58 0.31 0.33]
Number of valleys: 3
Sampling times: 20; 200 ms
Rate window: 12.792 1/s
Height for one electron: 0.6968 electrons
Inverted-level peak: 304.71 K
Its height / one-electron height: 2.0007
Ordinary peak; relative height: 216.91 K; 1.0000
Ordinary peak; relative height: 308.02 K; 1.0004
Blocked peak; relative height: 304.87 K; 1.0058
Blocked peak; relative height: 373.27 K; 1.0071
Added barrier in blocked case: 0.35 eV
At main peak kT: 0.02626 eV
At main peak Nc: 1.877e+19 cm-3
At main peak rms speed: 1.920e+07 cm/s
At main peak e1; e2: 1.9498e+04; 12.7940 1/s
At main peak e1/e2: 1524.0
Mean waits 1/e2; 1/e1: 78.16; 0.05129 ms
Largest transient N1: 6.530e-04 at 0.3761 ms
Current / first-step current at 20/e1: 2.00066
Largest equilibrium N1 share: 0.02170
|U| needed for e1/e2=10: 0.0680 eV
Arrhenius energy: 0.6500 eV
One-electron peak: 219.33 K
Short pulse length: 33.73 ns
Short-pulse N0, N1, N2: [0.1925 0.5774 0.2302]
Long pulse length: 0.03 us
Low-T height, short; long: 0.5774; 1.90e-04
Donors; traps: 1.0e+15; 1.0e+13 cm-3
Built-in; reverse voltage: 1.5; 10.0 V
Relative permittivity: 10.0
Depletion width; edge layer: 3.565; 0.568 um
Active limits a; b: 0.720; 2.997 um
Active weight: 0.6661
Capacitance step, solved; linear: -0.6595; -0.6661 %
Maximum field: 0.0645 MV/cm
Tunnel rate factor, main peak, max field: 1.714
Same at half field: 1.383
Same at one-electron peak, max: 2.196
Lattice capture barriers 1; 2: 0.0016; 0.0391 eV
Main peak with these barriers: 321.62 K
e1/e2 there: 3951.1
Bulk Fermi level below Ec: 0.2584 eV
Fermi-statistics density change: -1.88e-05
Assumed donor depth: 0.10 eV
Neutral donors, main; low peak: 0.48; 3.35 %
Rms speed / isotropic estimate: 1.0186
Pair/single emission, equal prefactors: 3.61e-08
```
